# How Disorder in Reorganisation Energy Spreads Classical Capture Times

**Question.** Defects in the oxide near a Si/SiO2 interface capture carriers by nonradiative multiphonon transitions. Suppose that their reorganisation energies differ with a standard deviation of 0.4 eV, while the reaction energy is zero for all of them. Over how many decades does this disorder spread the capture times at 300 K, and how does the spread scale?

**Answer.** The estimate needs the energy barrier of one defect, the capture rate over that barrier, and the effect of a distribution of barriers on the logarithm of the time.

## The barrier of one defect

Before capture the carrier is outside the defect, and afterwards it is on it. Each electronic state has its own energy surface for the atoms. For one vibrational mode with dimensionless coordinate $q$ and phonon energy $\hbar\omega$, take

$$V_1=\tfrac12\hbar\omega q^2,\qquad V_2=\tfrac12\hbar\omega(q-q_0)^2+\Delta E .$$

The surfaces have equal curvature, which is an assumption. The reaction energy $\Delta E$ is the final minimum minus the initial one. The reorganisation energy is

$$\lambda=\tfrac12\hbar\omega q_0^2 ,$$

the energy released when the atoms relax on the final surface after a transition at $q=0$.

In the difference of the surfaces the terms in $q^2$ cancel:

$$G(q)=V_2-V_1=\lambda+\Delta E-\hbar\omega q_0q .$$

The surfaces cross where $G=0$, at $q_c=(\lambda+\Delta E)/(\hbar\omega q_0)$. The energy there, above the initial minimum, is the barrier:

$$E_b=\tfrac12\hbar\omega q_c^2=\frac{(\lambda+\Delta E)^2}{2\hbar\omega q_0^2}=\frac{(\lambda+\Delta E)^2}{4\lambda},$$

because $\hbar\omega q_0^2=2\lambda$. At $\Delta E=0$ it is $\lambda/4$: the atoms move half of the way to the new minimum, and half the displacement of a parabola costs a quarter of the energy.

Many modes give the same barrier. Let $\lambda=\sum_i\frac12\hbar\omega_iq_{0i}^2$. We minimise $\sum_i\frac12\hbar\omega_iq_i^2$ under the crossing condition $\sum_i\hbar\omega_iq_{0i}q_i=\lambda+\Delta E$. A Lagrange multiplier $\mu$ gives $\hbar\omega_iq_i=\mu\hbar\omega_iq_{0i}$, so $q_i=\mu q_{0i}$. The condition then reads $2\lambda\mu=\lambda+\Delta E$, and the energy is $\mu^2\lambda=(\lambda+\Delta E)^2/(4\lambda)$. Only the total $\lambda$ enters.

## From the barrier to a capture time

Let the atoms move classically and let the electronic coupling $V$ be weak. When the gap $G$ passes through zero, the Landau–Zener formula gives the probability of an electronic jump, which for weak coupling is

$$P\simeq\frac{2\pi V^2}{\hbar\,|dG/dt|}=\frac{2\pi V^2}{\hbar\,(\hbar\omega q_0)|\dot q|}.$$

In thermal equilibrium, position and velocity are independent. If $p(q)$ and $f(\dot q)$ are their probability densities, crossings with velocity $\dot q$ occur at the rate $p(q_c)f(\dot q)|\dot q|\,d\dot q$. Multiplying by $P$ cancels the speed, and the integral of $f$ is one:

$$\Gamma=\frac{2\pi V^2}{\hbar}\,\frac{p(q_c)}{\hbar\omega q_0}.$$

The last fraction is the probability density of the gap at $G=0$. A thermal classical oscillator has a Gaussian $q$ with mean zero and variance $k_BT/\hbar\omega$. The gap is linear in $q$, so it is Gaussian too, with mean $\lambda+\Delta E$ and variance

$$(\hbar\omega q_0)^2\frac{k_BT}{\hbar\omega}=\hbar\omega q_0^2\,k_BT=2\lambda k_BT .$$

Its density at zero gives the classical capture rate

$$\Gamma=\frac{2\pi V^2}{\hbar}\frac{1}{\sqrt{4\pi\lambda k_BT}}\exp\left[-\frac{(\lambda+\Delta E)^2}{4\lambda k_BT}\right].$$

The capture time $\tau=1/\Gamma$ is the mean waiting time of one defect. The randomness of individual capture events about this mean is a separate effect and is not part of the spread calculated here.

## The spread and its scaling

At $\Delta E=0$ the decimal logarithm of the capture time is

$$\log_{10}\tau=C+\tfrac12\log_{10}\lambda+\frac{\lambda}{4k_BT\ln10},$$

where $C$ contains $V$ and $T$ but not $\lambda$. We keep both fixed while $\lambda$ varies from defect to defect. The last term dominates. It is linear in $\lambda$, so a standard deviation $s$ in $\lambda$ becomes

$$\boxed{\sigma_{\log\tau}\simeq\frac{s}{4k_BT\ln10}}$$

in decades. For this term alone the result needs no assumption about the shape of the distribution.

At 300 K, $k_BT=0.02585$ eV, and a change of $4k_BT\ln10=0.238$ eV in $\lambda$ costs one decade. Therefore

$$\sigma_{\log\tau}\simeq\frac{0.4\ \text{eV}}{0.238\ \text{eV}}=1.68\ \text{decades}.$$

Equivalently, the barriers have a standard deviation of $0.4/4=0.1$ eV, nearly four times the thermal energy, and the exponential turns this modest disorder into a wide range of times.

The spread is proportional to $s$ and inversely proportional to $T$. To this order it depends neither on the mean $\lambda_0$ nor on the coupling: these fix where the distribution lies on the time axis, not how wide it is.

The prefactor adds a little. For $\lambda=\lambda_0+x$ with $|x|\ll\lambda_0$, $\frac12\ln\lambda\simeq\frac12\ln\lambda_0+x/(2\lambda_0)$. This term rises with $x$ just as the main one does, so the two contributions add directly and not as squares:

$$\sigma_{\log\tau}\simeq\frac{s}{\ln10}\left(\frac1{4k_BT}+\frac1{2\lambda_0}\right).$$

With $\lambda_0=2.5$ eV the second part is 0.035 decades, and the full classical formula gives 1.72. As a test, the rates were also obtained by integrating over the thermal distribution of $q$ with a narrow window around $G=0$, without the closed rate formula. Their spread is again 1.72 decades.

## A worked case

Take $\lambda_0=2.5$ eV, $s=0.4$ eV and an effective coupling of 1 meV to one occupied electron level, with a Gaussian distribution of $\lambda$. Its mean lies more than six standard deviations above zero, so the unphysical negative tail is negligible.

The barrier at the mean is $2.5/4=0.625$ eV, or $0.625/0.02585=24.2$ thermal energies. The rate formula gives these times:

| $\lambda$ (eV) | Capture time (s) |
|---|---|
| 2.1 | 0.057 |
| 2.5 | 3 |
| 2.9 | 150 |

Because $\tau$ rises with $\lambda$ at $\Delta E=0$, the median $\lambda$ gives the median time, 3 s. The exponent alone makes one standard deviation a factor of $10^{1.68}\approx48$, upwards or downwards. The outer two times are 3.43 decades apart: $2\times1.68=3.36$ from the exponent and $\frac12\log_{10}(2.9/2.1)=0.07$ from the prefactor.

The 1.7 decades are thus a standard deviation, not a full width. The distribution of $\tau$ is close to log-normal, and in a random sample from it 68.3% of the defects lay within one spread of the median. That central group covers about 3.4 decades.

Weak coupling can be checked too. Averaged over the thermal flux through the crossing, with $\hbar\omega=0.05$ eV, the jump probability per crossing is $4.4\times10^{-4}$. This is far below one, as the rate formula requires.

## Temperature and quantum motion of the atoms

At 398 K the exponent contributes $1.68\times300/398=1.27$ decades, and with the prefactor the spread is 1.30. Here the distribution of $\lambda$ is held fixed. Heating narrows the distribution of times because the same barrier differences are divided by a larger thermal energy.

On cooling, the classical spread grows without limit, but the classical law itself fails there, because atoms can tunnel between the surfaces. To find the correction at $\Delta E=0$, write the golden-rule rate as a time integral, with $\beta=1/k_BT$, vibrational Hamiltonians $H_1,H_2$ and partition function $Z$ of $H_1$:

$$\Gamma=\frac{V^2}{\hbar^2}\int dt\,\frac1Z\,\mathrm{Tr}\left[e^{-\beta H_1}e^{iH_1t/\hbar}e^{-iH_2t/\hbar}\right].$$

For two equal parabolas with equal minima, symmetry places the stationary point of the integrand at $t=-i\hbar\beta/2$. The trace there is $\mathrm{Tr}[e^{-\beta H_1/2}e^{-\beta H_2/2}]$. The position kernel of $e^{-\beta H_1/2}$ for a harmonic oscillator is proportional to

$$\exp\left[-\frac{(q^2+q'^2)\cosh u-2qq'}{2\sinh u}\right],\qquad u=\frac{\hbar\omega}{2k_BT}.$$

The kernel of the second factor has both coordinates shifted by $q_0$. The product is largest at $q=q'=q_0/2$. For $q=q'$ the first exponent is $-q^2(\cosh u-1)/\sinh u=-q^2\tanh(u/2)$, and the second is the same with $q-q_0$. At the maximum they add up to

$$-\frac{q_0^2}{2}\tanh\frac u2=-\frac{\lambda}{\hbar\omega}\tanh\frac{\hbar\omega}{4k_BT}.$$

The remaining Gaussian integral over $q$ and $q'$ does not depend on $q_0$, so the dominant dependence on $\lambda$ is in this exponent. In the spread, $1/(4k_BT)$ is replaced by $\tanh(\hbar\omega/4k_BT)/\hbar\omega$. For small $\hbar\omega/k_BT$ the hyperbolic tangent equals its argument and the classical result returns.

For $\hbar\omega=0.05$ eV at 300 K the argument is $0.05/(4\times0.02585)=0.484$, and the slope falls by the factor $\tanh(0.484)/0.484=0.93$. The exponent then gives 1.56 decades. The full one-mode line shape, treated as a smooth density of final states, gives 1.60. Quantum motion also makes capture 6.1 times faster at the mean $\lambda$, so it affects the absolute time more visibly than the spread. Both corrections depend on the chosen phonon energy: a stiffer effective mode narrows the spread and shortens the capture time further. For $\hbar\omega=0.10$ eV the slope factor is $\tanh(0.967)/0.967=0.77$, the one-mode line shape gives a spread of 1.34 decades, and capture is about 330 times faster than the classical rate; for 0.135 eV the spread is 1.15 decades.

In the low-temperature limit the hyperbolic tangent tends to one, and the exponent contribution saturates at $s/(\hbar\omega\ln10)=0.4/(0.05\times2.303)=3.5$ decades instead of diverging.

## If the reaction energy is not zero

Expanding the square in the barrier gives

$$E_b=\frac\lambda4+\frac{\Delta E}2+\frac{\Delta E^2}{4\lambda},\qquad
\frac{\partial E_b}{\partial\lambda}=\frac14\left(1-\frac{\Delta E^2}{\lambda^2}\right).$$

A fixed nonzero reaction energy changes the slope only at second order. For $\Delta E=-0.5$ eV and $\lambda=2.5$ eV the factor is $1-0.04=0.96$, and the full calculation gives a spread of 1.64 decades. The estimate therefore tolerates a common offset that is small compared with $\lambda$. It fails as $|\Delta E|$ approaches $\lambda$: for $\Delta E=-\lambda$ both the barrier and its slope vanish.

A reaction energy that varies between defects is a different matter, since $E_b$ contains $\Delta E/2$ at first order. To leading order about $\Delta E=0$, the variance of the barrier is

$$\operatorname{var}E_b\simeq\frac{s^2}{16}+\frac{s_E^2}{4}+\frac14\operatorname{cov}(\lambda,\Delta E),$$

where $s_E$ is the standard deviation of $\Delta E$. The last term is twice the product of the slopes $\frac14$ and $\frac12$, times the covariance. An electronvolt of disorder in $\Delta E$ thus counts twice as much as one in $\lambda$. With $s_E=0.2$ eV and no correlation, $\Delta E$ alone contributes 1.68 decades, as much as the 0.4 eV in $\lambda$, and the total becomes 2.39 decades. A positive correlation widens the distribution further, and a negative one narrows it.

## If the curvatures differ

Let $R$ be the ratio of initial to final vibrational frequency, and let $\lambda$ now be measured on the initial surface, at the position of the final minimum. With $y$ the fraction of the displacement and $\Delta E=0$,

$$V_1=\lambda y^2,\qquad V_2=\frac{\lambda}{R^2}(1-y)^2 .$$

Between the minima both square roots are positive, so the crossing obeys $Ry=1-y$. Hence $y=1/(1+R)$ and $E_b=\lambda/(1+R)^2$, which is $\lambda/4$ for $R=1$.

For the same $s=0.4$ eV, the exponent gives 2.07 decades at $R=0.8$ and 1.33 at $R=1.25$. The definition of $\lambda$ matters here. Measured on the final surface at the initial minimum, the reorganisation energy is $\lambda_f=\lambda/R^2$, and $E_b=\lambda_f/(1+1/R)^2$. If 0.4 eV is the deviation of $\lambda_f$, the two results change places.

## Depth, field and carriers

The depth of a trap acts in two ways. An electron must tunnel to it, which reduces $V^2$ by a factor that falls with depth $d$ as $\exp(-2\int_0^d\kappa\,dx)$, where $\kappa=\sqrt{2m(B-eFx)}/\hbar$. Here $B$ is the oxide barrier, $F$ the field, $m$ the tunnelling mass and $e$ the elementary charge. For $B=3.1$ eV, $m=0.4$ electron masses and $F=5$ MV/cm, going from 1.0 to 1.1 nm lengthens the capture time by 0.45 decades.

The field also shifts the trap level. Under positive gate bias an electron trap deeper in the oxide lies lower relative to the silicon band edge. At 5 MV/cm, or 0.5 V/nm, the extra 0.1 nm changes $\Delta E$ by $-0.05$ eV. If $\Delta E$ was zero at 1 nm, the time shortens by 0.42 decades. The two shifts nearly cancel, but this is a property of the chosen numbers and of the sign of the field. It also shows that in a nonzero oxide field $\Delta E$ cannot be zero at all depths if the traps have the same level in the absence of a field.

Carriers in the silicon occupy a range of energies. An electron at energy $\varepsilon$ above the band edge has $\Delta E=-\varepsilon$ if the trap is aligned with that edge. Its barrier falls by $\varepsilon/2$ at first order, whatever the value of $\lambda$, so all defects become faster together. For a two-dimensional layer with constant density of states, a Fermi level 0.05 eV above the edge and a coupling independent of energy, the average rate per carrier shifts the median-$\lambda$ time by $-0.47$ decades. The spread hardly changes: it is 1.71 decades instead of 1.72.

## Comparison with real oxides

The mean reorganisation energy of 2.5 eV and its standard deviation of 0.4 eV are round model values, not those of an identified defect in amorphous SiO2. The field of 5 MV/cm is strong, half of a rough breakdown field of 10 MV/cm. The 1 meV coupling was chosen freely; together with the mean barrier and the temperature it fixes the median time of 3 s, but it does not affect the spread.

The classical law needs $\hbar\omega$ small compared with $4k_BT\approx0.1$ eV. The main vibrations of the Si–O network lie at roughly 0.05 to 0.14 eV, so this holds only if soft modes carry most of the relaxation; if stiff modes carry it, the spread caused by $\lambda$ at 300 K is nearer 1.2 to 1.6 decades than 1.7. Real devices also do not meet the assumptions of a common zero reaction energy and a common coupling. In an amorphous oxide the trap levels vary, and so do the depths. With the 0.2 eV of level disorder tried above, the spread rises from 1.72 to 2.39 decades. A measured distribution of capture times therefore does not determine the disorder in $\lambda$ by itself; the distributions of level and depth must be known or constrained separately. If capture must pass through a further, slower thermal step, the times depend on the barrier of that step and, when the first step can reverse, also on the energy of the intermediate state.

Within the classical model at $\Delta E=0$ and 300 K, the figure of 0.238 eV per decade also sets a standard for calculations: to predict the capture time of one defect within a factor of ten, its reorganisation energy must be known to better than about 0.24 eV, even if everything else is known perfectly. With quantum motion of the atoms the tolerance is wider, about 0.25 eV for $\hbar\omega=0.05$ eV and 0.30 eV for 0.10 eV. The numerical output below lists the main computed values.

## Values computed for the example and the checks

```
INPUTS (round model values)
Temperature: 300 K
Mean reorganisation energy: 2.5 eV
Standard deviation of lambda: 0.4 eV
Phonon energy: 0.05 eV
Electronic coupling: 1 meV
Trap depth: 1 nm
Oxide field: 5 MV/cm
Rough breakdown field: 10 MV/cm
Oxide electron barrier: 3.1 eV
Oxide tunnelling mass: 0.4 electron masses
MAIN RESULT
Thermal energy kT: 0.02585 eV
Mean-lambda barrier: 0.625 eV
Standard deviation of barrier: 0.1 eV
Change of lambda per decade: 0.238 eV
Spread, exponent only: 1.68 decades
Prefactor contribution: 0.035 decades
Spread, full classical formula: 1.72 decades
Spread, direct thermal integration: 1.72 decades
Factor for one exponent-only spread: 48
Sampled share within one spread: 68.3 %
Time at mean lambda minus s: 0.057 s
Time at mean lambda (median): 3 s
Time at mean lambda plus s: 1.5e+02 s
Decades between outer two times: 3.43
NEGLECTED EFFECTS
Spread with quantum nuclei: 1.6 decades
Quantum speed-up at mean lambda: 6.1 times
Classical spread at 398 K: 1.3 decades
Exponent spread, frequency ratio 0.8: 2.07 decades
Exponent spread, frequency ratio 1.25: 1.33 decades
Fixed reaction energy tried: -0.5 eV
Spread at that reaction energy: 1.64 decades
Reaction-energy deviation tried: 0.2 eV
Its own contribution: 1.68 decades
Spread with both distributions: 2.39 decades
Extra depth tried: 0.1 nm
Time shift from electron tunnelling: 0.45 decades
Reaction-energy shift from field: -0.05 eV
Time shift from that level shift: -0.42 decades
Fermi level above band edge: 0.05 eV
Spread with degenerate carriers: 1.71 decades
Common time shift from carriers: -0.47 decades
Hop probability per crossing: 0.00044
Field over rough breakdown field: 0.5
```
